## Stress growth at a diffusivity step in a confined line

Where the current-driven flux of atoms in a metal line changes with position, atoms accumulate or are removed. In an encapsulated line this change in the number of atoms produces a stress, and the gradient of the stress acts back on the flux. This section derives the stress that builds up where the atomic diffusivity jumps from one value to another, and applies the result to a model Al line with a step in Cu content.

### Premises and conventions

1. **Geometry and signs.** The line is straight, has a constant cross-section and is described by one coordinate $x$. The positive $x$ direction is the direction in which the current drives the atoms. The junction lies at $x=0$. The side $x<0$ is called upstream and carries the index 1, and the side $x>0$ is called downstream and carries the index 2. The hydrostatic stress $\sigma(x,t)$, averaged over the cross-section, is positive in tension. The line is infinite in both directions until ends are introduced explicitly.

2. **Driving force.** A constant current density of magnitude $j$ is switched on at $t=0$. It exerts on each atom the force $Z^*e\rho j$ in the positive $x$ direction, where $Z^*$ is the magnitude of the effective charge number, $e$ the elementary charge and $\rho$ the resistivity. With $\Omega$ the atomic volume, this force defines a quantity with the dimension of a stress gradient,
$$
G=\frac{Z^*e\rho j}{\Omega}>0. \tag{1}
$$

3. **Transport.** The atoms have the number density $1/\Omega$ and the chemical potential $\mu=\mu_0-\Omega\sigma$. Their flux is linear in the total force, with the mobility $D/k_BT$ given by the Einstein relation. Here $D$ is the effective atomic diffusivity of the cross-section, $T$ the temperature and $k_B$ the Boltzmann constant. The diffusivity is taken to be independent of stress and time.

4. **Elastic response.** Atoms that arrive at a cross-section are built into lattice sites there, and atoms that leave it remove lattice sites; the model stores no matter in a changing vacancy population. If $v(x,t)$ is the net volume of atoms added per unit volume of line, the confinement responds locally and elastically with $\sigma=-Bv$, where $B>0$ is an effective modulus. No void, extrusion or plastic flow occurs during the time considered.

5. **The step.** The diffusivity equals $D_1$ for $x<0$ and $D_2$ for $x>0$, both positive. The quantities $B$, $G$, $\Omega$, $\mu_0$ and $T$ are the same on both sides. The junction is sharp and fixed, stores no atoms and offers no resistance of its own to their passage.

6. **Initial state.** The stress is zero everywhere at $t=0$.

### The stress equation

The total force on an atom is the sum of the electromigration force $\Omega G$ and the force $-\partial\mu/\partial x=\Omega\,\partial\sigma/\partial x$. The second term pulls atoms towards regions of higher tension. Multiplying the total force by the mobility and the number density gives the atomic flux

$$
J=\frac{1}{\Omega}\,\frac{D}{k_BT}\left(\Omega G+\Omega\frac{\partial\sigma}{\partial x}\right)=\frac{D}{k_BT}\left(\frac{\partial\sigma}{\partial x}+G\right). \tag{2}
$$

A slice of thickness $dx$ gains $-(\partial J/\partial x)\,dx$ atoms per unit time and unit cross-section, and each brings the volume $\Omega$. Hence $\partial v/\partial t=-\Omega\,\partial J/\partial x$, and premise 4 turns this into

$$
\frac{\partial\sigma}{\partial t}=B\Omega\,\frac{\partial J}{\partial x}. \tag{3}
$$

A flux that increases along $x$ therefore removes atoms and raises the tension. Inserting (2) into (3) gives Korhonen's equation,

$$
\frac{\partial\sigma}{\partial t}=\frac{\partial}{\partial x}\left[\kappa\left(\frac{\partial\sigma}{\partial x}+G\right)\right],\qquad \kappa=\frac{DB\Omega}{k_BT}. \tag{4}
$$

The coefficient $\kappa$ is the stress diffusivity. It takes the values $\kappa_1$ and $\kappa_2$ on the two sides, with $\kappa_2/\kappa_1=D_2/D_1$. The expression in square brackets is $B\Omega J$.

Within either half of the line the product $\kappa G$ is constant and drops out of (4), which leaves the diffusion equation

$$
\frac{\partial\sigma}{\partial t}=\kappa_i\frac{\partial^2\sigma}{\partial x^2},\qquad i=1,2. \tag{5}
$$

The current thus enters through the conditions that join the two halves.

### Conditions at the junction

Because the junction offers no resistance, the chemical potential has no jump across it. Since $\mu_0$ and $\Omega$ are common to both sides, the stress is continuous, and its value there defines the junction stress $s(t)$:

$$
\sigma(0^-,t)=\sigma(0^+,t)\equiv s(t). \tag{6}
$$

Because the junction stores no atoms and the cross-section is constant, the flux is continuous for $t>0$. By (2) and the definition of $\kappa$,

$$
\kappa_1\left(\left.\frac{\partial\sigma}{\partial x}\right|_{0^-}+G\right)=\kappa_2\left(\left.\frac{\partial\sigma}{\partial x}\right|_{0^+}+G\right). \tag{7}
$$

Far from the junction we require the stress and its gradient to vanish at any finite time. The flux then tends to the undisturbed values

$$
J_1=\frac{\kappa_1G}{B\Omega}\quad(x\to-\infty),\qquad J_2=\frac{\kappa_2G}{B\Omega}\quad(x\to+\infty). \tag{8}
$$

For $\kappa_1\neq\kappa_2$ the stress-free state violates (7), so the line cannot remain in it. The problem is to solve (5) with (6), (7) and zero initial stress.

### Solution by similarity

The problem contains no fixed length. If $\sigma(x,t)$ solves it, then so does $\lambda^{-1}\sigma(\lambda x,\lambda^2t)$ for any $\lambda>0$: both sides of (5) acquire the same factor $\lambda$, while the gradients in (7) and the zero initial state are unchanged. A solution that this transformation maps onto itself has the form $\sqrt t$ times a function of $x/\sqrt t$, as the choice $\lambda=t^{-1/2}$ shows. We therefore write, on side $i$,

$$
\sigma=\sqrt t\,f_i(\eta),\qquad \eta=\frac{|x|}{2\sqrt{\kappa_it}}. \tag{9}
$$

With $\partial\eta/\partial t=-\eta/2t$ and $(\partial\eta/\partial x)^2=1/(4\kappa_it)$, the two sides of (5) become

$$
\frac{\partial\sigma}{\partial t}=\frac{f_i-\eta f_i'}{2\sqrt t},\qquad \kappa_i\frac{\partial^2\sigma}{\partial x^2}=\frac{f_i''}{4\sqrt t}.
$$

Equating them gives the same ordinary differential equation on both sides,

$$
f''+2\eta f'-2f=0. \tag{10}
$$

One solution is $f=\eta$. A second is the integrated complementary error function,

$$
\operatorname{ierfc}\eta=\int_\eta^\infty\operatorname{erfc}u\,du=\frac{e^{-\eta^2}}{\sqrt\pi}-\eta\operatorname{erfc}\eta, \tag{11}
$$

where $\operatorname{erfc}u=(2/\sqrt\pi)\int_u^\infty e^{-y^2}dy$. Its first derivative is $-\operatorname{erfc}\eta$ and its second is $2e^{-\eta^2}/\sqrt\pi$, so that $f''+2\eta f'$ equals twice the right-hand side of (11), as (10) demands. The integral form shows that $\operatorname{ierfc}\eta$ is positive and decreases monotonically to zero. At the origin it has the value $1/\sqrt\pi$ and the slope $-1$. Since $f=\eta$ vanishes at the origin and $\operatorname{ierfc}\eta$ does not, the two solutions are independent, and every solution of (10) is a combination of them.

The solution $f=\eta$ contributes to $\sigma$ a term proportional to $|x|$ that does not depend on time. Such a term violates the initial condition, so its coefficient is zero. What remains is $f_i=a_i\operatorname{ierfc}\eta$, and the continuity condition (6) requires $a_1=a_2\equiv a$.

The amplitude $a$ follows from the flux condition. Since $|x|$ decreases with $x$ upstream and increases with $x$ downstream, the stress gradient is

$$
\frac{\partial\sigma}{\partial x}=
\begin{cases}
+\dfrac{a}{2\sqrt{\kappa_1}}\operatorname{erfc}\eta, & x<0,\\[2ex]
-\dfrac{a}{2\sqrt{\kappa_2}}\operatorname{erfc}\eta, & x>0.
\end{cases} \tag{12}
$$

At the junction $\operatorname{erfc}0=1$, and (7) reads

$$
\kappa_1G+\frac a2\sqrt{\kappa_1}=\kappa_2G-\frac a2\sqrt{\kappa_2}.
$$

Time does not appear in this equation, so one constant $a$ satisfies it for all $t>0$. Solving for $a$ and factoring the difference $\kappa_2-\kappa_1$ gives

$$
a=\frac{2G(\kappa_2-\kappa_1)}{\sqrt{\kappa_1}+\sqrt{\kappa_2}}=2G\left(\sqrt{\kappa_2}-\sqrt{\kappa_1}\right). \tag{13}
$$

The stress along the line is therefore

$$
\sigma(x,t)=2G\left(\sqrt{\kappa_2}-\sqrt{\kappa_1}\right)\sqrt t\;\operatorname{ierfc}\!\left(\frac{|x|}{2\sqrt{\kappa_it}}\right), \tag{14}
$$

with $i=1$ for $x<0$ and $i=2$ for $x>0$. Setting $x=0$ gives the junction stress under premises 1 to 6:

$$
\boxed{\,s(t)=2G\sqrt{\frac t\pi}\left(\sqrt{\kappa_2}-\sqrt{\kappa_1}\right)} \tag{15}
$$

It is tensile for $\kappa_2>\kappa_1$, when atoms are carried away from the junction faster than they are supplied, and compressive for $\kappa_2<\kappa_1$. Reversing the current exchanges the roles of the two sides and changes the sign of $s$ without changing its magnitude. Because $\operatorname{ierfc}$ decreases monotonically, the magnitude of the stress is greatest at the junction. It falls off over the length $\ell_1=\sqrt{\kappa_1t}$ upstream and $\ell_2=\sqrt{\kappa_2t}$ downstream.

### Uniqueness

The form (9) was a trial form, so it remains to show that no other solution exists. Consider solutions for which the stress and its gradient are square-integrable and vanish at infinity, and for which $\int\sigma^2dx\to0$ as $t\to0$. The solution (14) belongs to this class, since its square integral is proportional to $t^{3/2}$.

Let $w$ be the difference of two such solutions. It obeys (5), and both $w$ and $\kappa\,\partial w/\partial x$ are continuous at the junction, because the terms containing $G$ cancel in the difference of the conditions (7). Multiply (5) by $w$ and integrate by parts over each half of the line:

$$
\frac12\frac{d}{dt}\int_{-\infty}^{\infty}w^2\,dx=\left[\kappa w\frac{\partial w}{\partial x}\right]_{-\infty}^{0^-}+\left[\kappa w\frac{\partial w}{\partial x}\right]_{0^+}^{\infty}-\int_{-\infty}^{\infty}\kappa\left(\frac{\partial w}{\partial x}\right)^2dx.
$$

The boundary terms vanish at infinity and cancel each other at the junction. The right-hand side is then zero or negative. The integral of $w^2$ starts from zero, cannot increase and cannot be negative, so $w=0$. Equation (14) is thus the unique solution in this class.

### Consequences

**Flux through the junction.** Inserting (12) and (13) into the upstream side of (7) gives

$$
B\Omega J(0,t)=\kappa_1G+G\sqrt{\kappa_1}\left(\sqrt{\kappa_2}-\sqrt{\kappa_1}\right)=G\sqrt{\kappa_1\kappa_2}.
$$

In terms of the undisturbed fluxes (8),

$$
J(0,t)=\sqrt{J_1J_2}. \tag{16}
$$

The flux through the junction is constant in time and equals the geometric mean of the two undisturbed fluxes. For $\kappa_2>\kappa_1$ the tensile peak draws atoms towards the junction from both sides, which raises the upstream flux from $J_1$ and lowers the downstream flux from $J_2$ to this common value.

**Balance of atoms.** Integrate (10) from zero to infinity with $f=\operatorname{ierfc}$. The first term gives $-f'(0)=1$, and the second gives $-2\int f\,d\eta$ after an integration by parts. Hence $1-4\int f\,d\eta=0$, or $\int_0^\infty\operatorname{ierfc}\eta\,d\eta=1/4$. With $|dx|=2\sqrt{\kappa_it}\,d\eta$, side $i$ contributes $a\sqrt{\kappa_i}\,t/2$ to the integral of the stress, and by (13)

$$
\int_{-\infty}^{\infty}\sigma\,dx=\frac{at}{2}\left(\sqrt{\kappa_1}+\sqrt{\kappa_2}\right)=G(\kappa_2-\kappa_1)\,t=B\Omega\,(J_2-J_1)\,t. \tag{17}
$$

By premise 4 the left-hand side is $B$ times the volume of atoms removed per unit cross-section. Equation (17) states that this volume is the outflow far downstream minus the inflow far upstream. It is shared between the two sides in the ratio $\sqrt{\kappa_1}:\sqrt{\kappa_2}$. The removed volume grows as $t$ and is spread over a length that grows as $\sqrt t$, which accounts for the factor $\sqrt t$ in the peak stress.

**Comparison with a blocking end.** At the upstream end of a uniform semi-infinite line that no atoms can enter, $J=0$ and hence $\partial\sigma/\partial x=-G$. The downstream branch of (12), with a single diffusivity $\kappa$, then gives $a=2G\sqrt\kappa$, and the stress at the end is

$$
s_{\mathrm{end}}(t)=2G\sqrt{\frac{\kappa t}{\pi}}. \tag{18}
$$

This is also the limit of (15) for $\kappa_1\to0$ and $\kappa_2=\kappa$. A step with $\kappa_2>\kappa_1$ therefore builds up stress at the same rate as a blocking end in a line of stress diffusivity $(\sqrt{\kappa_2}-\sqrt{\kappa_1})^2$. Compared with an isolated blocking end of the upstream material, for which $\kappa=\kappa_1$,

$$
\frac{s(t)}{s_{\mathrm{end}}(t)}=\sqrt{\frac{\kappa_2}{\kappa_1}}-1. \tag{19}
$$

The tension at the junction exceeds that at such an end when $\kappa_2>4\kappa_1$.

**Time to reach a threshold.** Let $\kappa_2>\kappa_1$, and suppose that a void nucleates when the tension reaches a fixed value $\sigma_c$. In the infinite line this happens first at the junction, where the tension is greatest. Solving $s(t_c)=\sigma_c$ gives

$$
t_c=\frac{\pi\sigma_c^2}{4G^2\left(\sqrt{\kappa_2}-\sqrt{\kappa_1}\right)^2}. \tag{20}
$$

Since $G$ is proportional to $j$, the nucleation time varies as $j^{-2}$ at fixed temperature and fixed material parameters. Premise 4 restricts (15) to $t\le t_c$.

### How long the line must be

To find when a finite line may be treated as infinite, place blocking ends at $x=-L_1$ and $x=L_2$, so that $\partial\sigma/\partial x=-G$ there for $t>0$. Denote the junction stress of this line by $s_L(t)$, and introduce the Laplace transform $\hat\sigma(x,p)=\int_0^\infty e^{-pt}\sigma\,dt$ with $p>0$. For zero initial stress, (5) becomes $p\hat\sigma=\kappa_i\,\partial^2\hat\sigma/\partial x^2$. With $m_i=\sqrt{p/\kappa_i}$ and $\theta_i=m_iL_i$, the solution that takes the value $\hat s_L$ at the junction and has the slope $-G/p$ at the end of side $i$ is

$$
\hat\sigma=\frac{1}{\cosh\theta_i}\left[\hat s_L\cosh\big(m_i(L_i-|x|)\big)-\frac{G}{p\,m_i}\sinh(m_ix)\right]. \tag{21}
$$

Its slope at the junction is $\pm\hat s_Lm_i\tanh\theta_i-(G/p)\operatorname{sech}\theta_i$, with the upper sign upstream. The transform of (7) is then

$$
\kappa_1\left[\hat s_Lm_1\tanh\theta_1+\frac Gp(1-\operatorname{sech}\theta_1)\right]=\kappa_2\left[-\hat s_Lm_2\tanh\theta_2+\frac Gp(1-\operatorname{sech}\theta_2)\right].
$$

Using $\kappa_im_i=\sqrt{\kappa_ip}$ and solving for $\hat s_L$ gives

$$
\hat s_L=\frac{G}{p^{3/2}}\,\frac{\kappa_2(1-\operatorname{sech}\theta_2)-\kappa_1(1-\operatorname{sech}\theta_1)}{\sqrt{\kappa_1}\tanh\theta_1+\sqrt{\kappa_2}\tanh\theta_2}. \tag{22}
$$

When both lengths tend to infinity, this becomes $G(\sqrt{\kappa_2}-\sqrt{\kappa_1})\,p^{-3/2}$. Since $p^{-3/2}$ is the transform of $2\sqrt{t/\pi}$, equation (15) is recovered by a second route.

Now take two segments with equal diffusion times, $L_1^2/\kappa_1=L_2^2/\kappa_2\equiv\tau$, so that $\theta_1=\theta_2=\theta=\sqrt{p\tau}$. The identity $(1-\operatorname{sech}\theta)/\tanh\theta=\tanh(\theta/2)$ and the geometric series in $e^{-\theta}$ reduce (22) to

$$
\hat s_L=\frac{G\left(\sqrt{\kappa_2}-\sqrt{\kappa_1}\right)}{p^{3/2}}\tanh\frac\theta2,\qquad \tanh\frac\theta2=1+2\sum_{n=1}^\infty(-1)^ne^{-n\theta}.
$$

For $b\ge0$, the function $p^{-3/2}e^{-b\sqrt p}$ is the transform of $2\sqrt t\,\operatorname{ierfc}\big(b/(2\sqrt t)\big)$. These functions of time are positive and the series of their transforms converges absolutely, so the series may be inverted term by term with $b=n\sqrt\tau$:

$$
s_L(t)=s(t)\left[1+2\sqrt\pi\sum_{n=1}^\infty(-1)^n\operatorname{ierfc}(nz)\right],\qquad z=\frac12\sqrt{\frac\tau t}=\frac{L_i}{2\ell_i}. \tag{23}
$$

The terms alternate in sign and decrease in magnitude to zero. By the Leibniz criterion the sum has the sign of its first term and a smaller magnitude, so that for $\kappa_1\neq\kappa_2$

$$
0<1-\frac{s_L(t)}{s(t)}<2\sqrt\pi\,\operatorname{ierfc}z. \tag{24}
$$

For such a line, (24) bounds the relative error of (15) in terms of the ratio of segment length to diffusion length.

The stationary state of the finite line follows directly. By (3) its flux is uniform, and the blocking ends make that flux zero, so $\partial\sigma/\partial x=-G$ throughout. No atoms have entered or left, so the integral of $\sigma$ over the line is zero. These two conditions give

$$
\sigma_\infty(x)=G\left(\frac{L_2-L_1}{2}-x\right), \tag{25}
$$

which contains neither diffusivity. The diffusivity step sets the growth of the junction stress at early times, while the position of the junction in the line sets its stationary value.

### Numerical illustration: an Al line with a step in Cu content

Consider a model Al line whose upstream part contains Cu solute and whose downstream part is depleted of it. The Cu profile is assumed to stay fixed and to affect no parameter other than the diffusivity of the Al atoms. The assumed diffusivities are $D_1$ = 10⁻¹⁷ m²/s in the Cu-bearing part and $D_2$ = 9 × 10⁻¹⁷ m²/s in the depleted part. Further assumed parameters are $\Omega$ = 1.7 × 10⁻²⁹ m³, $Z^*$ = 4, $\rho$ = 4 × 10⁻⁸ ohm m and a nucleation threshold $\sigma_c$ = 100 MPa. The line carries $j$ = 5 × 10⁵ A/cm² at $T$ = 500 K. All results below are those of this model.

To fix $B$, assume that the encapsulation is rigid, holding the total strain at zero, and that the added volume is distributed equally over the three directions. The elastic strain is then $-v/3$ along each axis. In a cubic crystal each normal stress is $-(C_{11}+2C_{12})v/3$, so

$$
B=\frac{C_{11}+2C_{12}}{3}.
$$

The compiled room-temperature values for Al listed by Blaschke are $C_{11}$ = 106.75 GPa and $C_{12}$ = 60.41 GPa. Assuming that they hold in both parts of the line at the operating temperature gives $B$ = 75.9 GPa.

Equation (1) gives $G$ = 7.54 MPa/µm. Equation (4) gives $\kappa_1$ = 1.87 × 10⁻¹⁵ m²/s and $\kappa_2$ = 1.68 × 10⁻¹⁴ m²/s. Atoms drift from the slow part into the fast part, so the junction goes into tension. By (15) the junction stress after one hour is 44.1 MPa, and by (20) it reaches the threshold at $t_c$ = 1.85 × 10⁴ s, or 5.14 h.

At that time the stressed zone has the diffusion lengths $\ell_1$ = 5.88 µm upstream and $\ell_2$ = 17.6 µm downstream. By (17), the volume of atoms removed from the zone equals that of a piece of line 27.5 nm long. The ratio $\kappa_2/\kappa_1$ = 9.0 exceeds 4, so the junction is under higher tension than an isolated blocking end of the Cu-bearing material, which by (18) has reached 50 MPa at $t_c$.

Finally, give the line blocking ends, with $L_1$ = 30 µm and $L_2$ = 90 µm. The two segments then have the same diffusion time, $\tau$ = 134 h, and the stationary junction stress from (25) is 226 MPa, above the threshold. At $t_c$ the argument in (24) is $z$ = 2.55, and it is larger at all earlier times. Up to $t_c$, the junction stress of this finite line therefore lies below the value (15) by a fraction less than 1.9 × 10⁻⁴.